# Isothermal and isolated static susceptibilities of a biased tunnelling dipole

## Problem

A charge can sit in either of two neighbouring wells. Its dipole moment is $+p$ in one and $-p$ in the other, the energies of the wells differ by a bias $\varepsilon$, and tunnelling couples them. In a field $F$ along the dipole axis,

$$H=H_0-\mu F,\qquad H_0=\tfrac12(\varepsilon\sigma_z+\Delta\sigma_x),\qquad \mu=p\,\sigma_z .$$

Let $E=\sqrt{\varepsilon^2+\Delta^2}>0$ and $\beta=1/kT$. The field changes the bias from $\varepsilon$ to $\varepsilon-2pF$. This shift defines $p$ when $F$ is the macroscopic field, so local-field factors are contained in $p$. At $F=0$ the system is in thermal equilibrium.

(a) Find the static susceptibility $\chi_T=\partial\langle\mu\rangle/\partial F$ at fixed temperature.

(b) Cut the system off from its bath and switch the field on slowly. Find the static susceptibility $\chi_K$ from Kubo's linear response.

(c) Find $\chi_T-\chi_K$ and say which physical process it describes.

(d) Evaluate all three for $\varepsilon=30$ µeV, $\Delta=20$ µeV, $p=0.05\,e\,$nm and $T=0.2$ K.

## Hints

1. Rotate the Pauli matrices so that $H_0$ is diagonal. The dipole then has a part that commutes with $H_0$ and a part that does not.
2. The equilibrium moment depends on the field through the states and through their populations. Keep the two derivatives apart.
3. In (b), ask what the commutator does to the conserved part of the dipole.

## Solution

### Levels and equilibrium moment

Put $\cos\theta=\varepsilon/E$, $\sin\theta=\Delta/E$ and define

$$\tau_z=\cos\theta\,\sigma_z+\sin\theta\,\sigma_x,\quad \tau_x=-\sin\theta\,\sigma_z+\cos\theta\,\sigma_x,\quad \tau_y=\sigma_y .$$

This is a rotation about the $y$ axis, so the $\tau$'s obey the Pauli commutation rules. Inverting it gives

$$H_0=\tfrac12E\,\tau_z,\qquad \mu=p\,(\cos\theta\,\tau_z-\sin\theta\,\tau_x).$$

The levels are $\pm E/2$. The upper one carries the moment $+p\varepsilon/E$, the lower one $-p\varepsilon/E$, and the transition moment between them has size $p\Delta/E$. With Boltzmann weights, the lower population minus the upper one is

$$w=\frac{e^{\beta E/2}-e^{-\beta E/2}}{e^{\beta E/2}+e^{-\beta E/2}}=\tanh\frac{\beta E}{2},$$

so that $\langle\tau_z\rangle=-w$, $\langle\tau_x\rangle=\langle\tau_y\rangle=0$ and

$$\langle\mu\rangle=-p\,\frac{\varepsilon}{E}\,w .$$

### (a) Fixed temperature

The field enters through $\varepsilon\to\varepsilon-2pF$, hence $d/dF=-2p\,d/d\varepsilon$. Two derivatives are needed:

$$\frac{d}{d\varepsilon}\frac{\varepsilon}{E}=\frac1E-\frac{\varepsilon^2}{E^3}=\frac{\Delta^2}{E^3},\qquad
\frac{dw}{d\varepsilon}=\frac{\beta}{2}\,\frac{\varepsilon}{E}\,\mathrm{sech}^2\frac{\beta E}{2}.$$

The product rule gives

$$\chi_T=2p^2\left[\frac{\Delta^2}{E^3}\,w+\frac{\varepsilon}{E}\frac{dw}{d\varepsilon}\right]
=\frac{2p^2\Delta^2}{E^3}\tanh\frac{\beta E}{2}+\beta p^2\frac{\varepsilon^2}{E^2}\,\mathrm{sech}^2\frac{\beta E}{2}.$$

The first term comes from the change of the states at fixed populations, the second from the change of the populations.

### (b) Isolated dynamics

Write $\rho=\rho_0+\delta\rho$, where $\rho_0$ is the equilibrium state of $H_0$. To first order in $F$ the von Neumann equation reads

$$\delta\dot\rho=-\frac{i}{\hbar}[H_0,\delta\rho]+\frac{i}{\hbar}F(t)[\mu,\rho_0].$$

Its solution, with $\delta\rho=0$ in the distant past, is

$$\delta\rho(t)=\frac{i}{\hbar}\int_{-\infty}^{t}dt'\,F(t')\,e^{-iH_0(t-t')/\hbar}[\mu,\rho_0]\,e^{iH_0(t-t')/\hbar}.$$

Multiply by $\mu$ and take the trace. Cyclic permutation moves the exponentials onto $\mu$, and $\mathrm{Tr}(A[B,\rho_0])=\mathrm{Tr}(\rho_0[A,B])$. Therefore

$$\delta\langle\mu\rangle(t)=\int_{-\infty}^{t}dt'\,\phi(t-t')F(t'),\qquad \phi(t)=\frac{i}{\hbar}\langle[\mu(t),\mu]\rangle .$$

With $\Omega=E/\hbar$, the Heisenberg equations are $\dot\tau_x=-\Omega\tau_y$ and $\dot\tau_y=\Omega\tau_x$, while $\tau_z$ is constant. Thus $\tau_x(t)=\tau_x\cos\Omega t-\tau_y\sin\Omega t$ and

$$\mu(t)=p\,[\cos\theta\,\tau_z-\sin\theta\,(\tau_x\cos\Omega t-\tau_y\sin\Omega t)].$$

In $[\mu(t),\mu]$, the products that contain one $\tau_z$ give $\tau_x$ or $\tau_y$, whose averages vanish. What remains is

$$-p^2\sin^2\theta\,\sin\Omega t\,[\tau_y,\tau_x]=2i\,p^2\sin^2\theta\,\sin\Omega t\;\tau_z .$$

Using $\langle\tau_z\rangle=-w$ and the prefactor $i/\hbar$,

$$\phi(t)=\frac{2p^2\Delta^2}{\hbar E^2}\,w\,\sin\Omega t .$$

Slow switching means $F(t)=Fe^{\eta t}$ up to $t=0$, with $\eta\ll\Omega$. Then

$$\chi_K=\lim_{\eta\to0}\int_0^\infty dt\,e^{-\eta t}\phi(t)
=\lim_{\eta\to0}\frac{2p^2\Delta^2w}{\hbar E^2}\,\frac{\Omega}{\Omega^2+\eta^2}
=\frac{2p^2\Delta^2}{E^3}\tanh\frac{\beta E}{2}.$$

This is the first term of $\chi_T$. The slow switching matters: after a sudden step the response per unit field is $\int_0^t\phi\,dt'=\chi_K(1-\cos\Omega t)$. Without damping it does not settle, but oscillates about $\chi_K$.

### (c) The difference

$$\delta\chi=\chi_T-\chi_K=\beta p^2\frac{\varepsilon^2}{E^2}\,\mathrm{sech}^2\frac{\beta E}{2}=-p\,\frac{\varepsilon}{E}\,\frac{dw}{dF}.$$

For $\varepsilon>0$ a positive field narrows the gap, since $dE/dF=-2p\varepsilon/E$. In contact with a bath, population then moves to the upper level, whose moment points along the field. In the isolated system a field that varies slowly compared with $E/\hbar$ causes no transitions between the levels, so this transfer is absent.

The same fact can be read from the operators. The conserved part of the dipole, $\bar\mu=p\cos\theta\,\tau_z$, is also its time average. In the commutator with itself it gives zero, and its cross terms average to zero. Its thermal variance is

$$\langle\bar\mu^2\rangle-\langle\bar\mu\rangle^2=p^2\frac{\varepsilon^2}{E^2}(1-w^2)=p^2\frac{\varepsilon^2}{E^2}\,\mathrm{sech}^2\frac{\beta E}{2},$$

so $\delta\chi$ equals $\beta$ times this variance.

For $\Delta\neq0$, the identity $\mathrm{sech}^2x/\tanh x=2/\sinh2x$ gives the ratio

$$\frac{\delta\chi}{\chi_K}=\frac{\varepsilon^2}{\Delta^2}\,\frac{\beta E}{\sinh\beta E}.$$

Four limits show its content.

- **No bias, $\varepsilon=0$.** The gap does not change to first order in the field, and $\delta\chi=0$.
- **No tunnelling, $\Delta\to0$ at fixed $\varepsilon\ne0$.** Then $\chi_K\to0$. The whole response is thermal.
- **High temperature, $kT\gg E$.** The ratio tends to $\varepsilon^2/\Delta^2$ and the sum to the Curie value $\beta p^2$.
- **Low temperature, $kT\ll E$.** The population term is exponentially small.

If $\varepsilon=0$ and $\Delta\to0$, the formula gives $\chi_K\to\beta p^2$. This holds only if the switching stays slow compared with $\Delta/\hbar$, which takes ever longer.

### (d) Numbers

The gap is $E=\sqrt{30^2+20^2}=36.06$ µeV, or 8.72 GHz, and $kT=17.235$ µeV. Thus $\beta E=2.092$, $\tanh(\beta E/2)=0.7803$ and $\mathrm{sech}^2(\beta E/2)=0.3912$. With $p^2=0.0025\,e^2$nm² and $1\,e^2\mathrm{nm}^2/\mathrm{eV}=1\,e\,\mathrm{nm}^2/\mathrm V$,

$$\chi_K=\frac{2(0.0025)(20)^2(0.7803)}{(36.056)^3}\times10^6=33.3\ e\,\mathrm{nm^2/V},$$

$$\delta\chi=\frac{0.0025}{17.235}\cdot\frac{900}{1300}\,(0.3912)\times10^6=39.3\ e\,\mathrm{nm^2/V}.$$

The sum is $\chi_T=72.6\ e\,$nm²/V. Divided by $4\pi\epsilon_0$, the three values are polarizability volumes of 47.9, 56.6 and 104.5 nm³. The population term is 54 % of the isothermal response.

A field of 50 V/cm shifts the bias by $2pF=0.5$ µeV. The linear induced moment is $3.63\times10^{-4}\,e\,$nm with the bath and $1.66\times10^{-4}\,e\,$nm without it. With the bath, the upper population rises by 0.0024 from 0.110. Each transferred unit of population changes the moment by $2p\varepsilon/E=0.083\,e\,$nm, which accounts for the difference of about $2.0\times10^{-4}\,e\,$nm.

With the levels held fixed, the temperature dependence is as follows, in $e\,$nm²/V:

| $T$ (K) | $\chi_K$ | $\delta\chi$ | $\chi_T$ |
|---|---|---|---|
| 0.05 | 42.6 | 0.4 | 43.0 |
| 0.1 | 41.4 | 11.9 | 53.3 |
| 0.2 | 33.3 | 39.3 | 72.6 |
| 0.4 | 20.5 | 38.6 | 59.1 |
| 1.0 | 8.8 | 19.2 | 28.0 |

In terms of $x=\beta E/2$, $\delta\chi\propto x\,\mathrm{sech}^2x$. Setting the derivative to zero gives $2x\tanh x=1$, with the numerical root $x=0.772$. The maximum lies at 0.271 K and is 43.0 $e\,$nm²/V.

### The model and real oxides

The parameters are round values, roughly those of tunnelling defects in the amorphous aluminium oxide of superconducting circuits. Such circuits usually run at a few tens of millikelvin, so 0.2 K is warm for them. At 0.05 K this same defect has a population term of about 1 % of $\chi_T$. A real oxide also holds defects with a broad spread of $\varepsilon$ and $\Delta$, so one defect's ratio is not that of the material: at high temperature it varies as $\varepsilon^2/\Delta^2$.

The other effects estimated here are small. At +50 V/cm, the full change of moment exceeds the linear one by 0.9 % with the bath and by 1.8 % for slow isolated switching; with the field reversed it falls short by 0.9 % and 1.7 %. Displacement inside one well, for charge $e$, mass 16 u and a vibration quantum $\hbar\omega_0=10$ meV, adds about $e^2/(m\omega_0^2)=0.026\ e\,$nm²/V if the well is taken as harmonic. That quantum is $580\,kT$, so higher vibrational levels are empty. An equal dipole held fixed in line at $r=30$ nm, with relative permittivity $\epsilon_r=10$, shifts the bias by $4p^2/(4\pi\epsilon_0\epsilon_r r^3)=0.05$ µeV. If this raises $\varepsilon$, $\chi_T$ falls by 0.2 %.

## Variation 1: constant entropy

*Is the isolated susceptibility the one at constant entropy?*

For one two-level dipole, yes. Its equilibrium entropy depends only on $w$ and falls steadily as $w$ grows from 0 to 1. Fixed entropy therefore means fixed populations, and the slope is $\chi_K$.

Now take two dipoles with biases $+\varepsilon$ and $-\varepsilon$ and equal $\Delta$, which can exchange heat with each other but not with the surroundings. Reversing $F$ interchanges their gaps, so their total entropy $S(T,F)$ is even in $F$. Since $\partial S/\partial T>0$, constant $S$ requires $T(F)=T(0)+O(F^2)$. To first order the temperature does not change, and the slope per dipole is $\chi_T$, or 72.6 $e\,$nm²/V in the example. One gap narrows while the other widens, and the heat needed by one dipole is supplied by the other. Without that exchange the Kubo value remains 33.3 $e\,$nm²/V per dipole. The total entropy is constant in both cases, but only with the exchange do the two dipoles keep a common temperature. For this pair, constant total entropy alone therefore does not fix the slope.

## Variation 2: a slow bath

*How does the population term return when the bath acts with a relaxation time $\tau$?*

Assume $\hbar\omega\ll E$ and $\hbar/\tau\ll E$, so that the states follow the field, and let

$$\dot w=-\frac{w-w_{\rm eq}(F)}{\tau(F)},\qquad w_{\rm eq}(F)=\tanh\frac{\beta E(F)}{2}.$$

The numerator is already of first order in $F$, so the field dependence of $\tau$ enters at second order. For $F\propto e^{-i\omega t}$, $(1-i\omega\tau)\,\delta w=(dw_{\rm eq}/dF)\,F$. Multiplying $\delta w$ by $-p\varepsilon/E$ and adding the response of the states gives

$$\chi(\omega)=\chi_K+\frac{\delta\chi}{1-i\omega\tau}.$$

The missing term is a Debye relaxation. With $\tau=1$ µs, a rough value for such defects, the corner frequency $1/(2\pi\tau)$ is 159 kHz. In $e\,$nm²/V, the real part is 72.6 at 1 kHz, 52.9 at the corner and 33.3 at 30 MHz. The loss part is 0.25, 19.6 and 0.21. At 30 MHz, $(\hbar\omega/E)^2$ is about $1\times10^{-5}$ and $\hbar/(\tau E)$ about $2\times10^{-5}$. A measurement there is fast for the bath and slow for the gap, and in this model it gives the isolated static value.

Numerical values quoted here were computed with a short program.
